# Why the three fluorite X2- amplitudes alone cannot induce polarization

Before mapping the energy of hafnium dioxide from first principles, one must decide which displacements to freeze in. The oxygen mode that turns the cubic fluorite crystal into the tetragonal one, labelled $X_2^-$, has three amplitudes, one for each cubic axis. If some combination of them could force a polarization, a three-parameter scan might describe a ferroelectric path. It cannot: the symmetric path has zero polarization everywhere, however finely the scan is made. A polar path needs another ingredient.

## The amplitudes and the claim

Let $a$ be the edge of the conventional cubic cell and put a hafnium ion at the origin. The oxygens then sit where each coordinate is $a/4$ or $3a/4$, modulo $a$. Define

$$s_x=\sin\frac{2\pi x}{a},\quad s_y=\sin\frac{2\pi y}{a},\quad s_z=\sin\frac{2\pi z}{a}.$$

At every oxygen each of these is $+1$ or $-1$. The three amplitudes displace the oxygens by

$$\mathbf u=(Q_x s_y s_z,\;Q_y s_z s_x,\;Q_z s_x s_y), \tag{1}$$

with the hafnium ions at rest. For $Q_z$ alone, columns of oxygen parallel to $z$ move up and down in a checkerboard.

The product $s_xs_y$ contains the wavevectors $(\pm1,\pm1,0)2\pi/a$. Subtracting the reciprocal-lattice vector $(1,1,1)2\pi/a$ from $(1,1,0)2\pi/a$ leaves $(0,0,-1)2\pi/a$, so $Q_z$ belongs to the X point on the $z$ axis. The other two follow by cyclic permutation. The minus sign in the label means that the mode is odd under inversion through hafnium.

The claim is that, for any real $Q_x,Q_y,Q_z$, the energy has no force on the polarization $\mathbf P$ at $\mathbf P=0$. There is no applied field, imposed shear, strain gradient, surface or other independent distortion. "Induce" means to force a polarization of definite sign. A spontaneous instability is a different event, treated below. The algebra uses atomic units.

## First derivation: rotations that leave the crystal unchanged

A rotation $R$ about the origin carries a displacement field into

$$\mathbf u'(\mathbf r)=R\,\mathbf u(R^{-1}\mathbf r). \tag{2}$$

The inverse appears because the displacement now found at $\mathbf r$ came from $R^{-1}\mathbf r$. Take the twofold rotation about $z$, $C_{2z}=\mathrm{diag}(-1,-1,1)$, which is its own inverse. Its argument change sends $s_x\to-s_x$, $s_y\to-s_y$, $s_z\to s_z$. Hence

$$\begin{aligned}
u_x'&=-Q_x(-s_y)s_z=Q_xs_ys_z,\\
u_y'&=-Q_ys_z(-s_x)=Q_ys_zs_x,\\
u_z'&=Q_z(-s_x)(-s_y)=Q_zs_xs_y.
\end{aligned}$$

In the first two lines the sign from rotating the vector cancels the sign from moving the site. In the third, two site signs cancel. All three amplitudes are unchanged. Equation (1) keeps its form under cyclic permutation of the axes, so the same holds for $C_{2x}$ and $C_{2y}$.

Polarization is a vector. Let $E(\mathbf Q,\mathbf P)$ be the energy at given amplitudes and polarization, with all remaining coordinates relaxed on the branch that starts from the symmetric state at $\mathbf P=0$. Rotating the whole crystal by one of these operations leaves its energy and $\mathbf Q$ unchanged, so

$$E(\mathbf Q,\mathbf P)=E(\mathbf Q,R\mathbf P).$$

Differentiate at $\mathbf P=0$ and write $\mathbf f=-\partial E/\partial\mathbf P$ there. The chain rule gives $\mathbf f=R^{T}\mathbf f$. With $C_{2z}$ this reads $f_x=-f_x$ and $f_y=-f_y$, so both vanish. With $C_{2x}$ it reads $f_z=-f_z$. Therefore

$$\left.\frac{\partial E}{\partial\mathbf P}\right|_{\mathbf P=0}=0\quad\text{for every }\mathbf Q. \tag{3}$$

No expansion in $\mathbf Q$ was made. Two of the rotations suffice, and the third is their product.

### Relaxation of the other ions

The secondary displacements can be listed. Each hafnium lies where three twofold axes cross, so an invariant displacement of it is zero. The eight oxygens of the cell form two sets of four, distinguished by $s_xs_ys_z=+1$ or $-1$, and the rotations connect the members of each set. Choose a displacement $\mathbf v$ for one member. The rotations fix the other three, which gives three free numbers per set and six in all. The general invariant displacement is

$$u_x=Q_xs_ys_z+B_xs_x \tag{4}$$

and its cyclic partners. The new amplitudes $B_x,B_y,B_z$ move planes of oxygen alternately. The lowest coupling that drives $B_x$ is $B_xQ_yQ_z$. Each term in (4) sums to zero over the cell, so none carries an ionic dipole.

If the starting state is symmetric, the forces on the ions have the same symmetry and lie in this six-dimensional space. Relaxation along the forces therefore stays in it. Strain is restricted too: $C_{2z}$ reverses $\eta_{yz}$ and $\eta_{zx}$, and $C_{2x}$ reverses $\eta_{xy}$. The cell edges may become unequal, but no shear is forced.

### The electrons

In a periodic insulator the polarization is defined modulo a quantum. For a cell with perpendicular edges $a_1,a_2,a_3$, the component $P_x$ is defined modulo $1/(a_2a_3)$. Invariance under $C_{2z}$ then says only that $P_x$ and $-P_x$ differ by a whole number of quanta:

$$2P_xa_2a_3=\text{integer}. \tag{5}$$

Follow an insulating path from the cubic crystal along which the three rotations survive. The left side of (5) varies continuously but may take only integer values, so it cannot change. The same holds for the other components. The polarization change, which is what a capacitor measures, is zero. The condition is that the gap stays open.

## Second derivation: counting signs in the energy expansion

The second route does not look for operations that preserve $\mathbf Q$. It uses mirrors that change it. Expand the energy about the cubic crystal and consider any term linear in $P_z$:

$$\Delta E=C_{lmn}\,Q_x^lQ_y^mQ_z^n\,P_z, \tag{6}$$

where $l,m,n$ are non-negative integers. Every operation of the cubic crystal must leave the energy unchanged.

Take the mirror $x\to-x$ through hafnium. It reverses $u_x$ and $s_x$. In (1), the first component changes sign because the vector is reversed, and the other two because each contains one $s_x$. So all three amplitudes reverse. By permutation, the mirrors $y\to-y$ and $z\to-z$ also reverse all three.

The polarization distinguishes the mirrors. The first leaves $P_z$ alone, so invariance of (6) requires

$$C_{lmn}=(-1)^{l+m+n}C_{lmn}.$$

The mirror $z\to-z$ reverses $P_z$, so it requires

$$C_{lmn}=-(-1)^{l+m+n}C_{lmn}.$$

Adding the two equations gives $2C_{lmn}=0$. The first would permit only an even total power of the amplitudes, the second only an odd one. No power is both. Permuting the axes removes the terms linear in $P_x$ and $P_y$. Equation (3) is recovered term by term.

The same count shows what is allowed. A term $Q_x^2P_z^2$ passes both mirrors, so the amplitudes can change the stiffness against polarization without pushing it to either side.

## Noncentrosymmetric but not polar

Inversion through hafnium reverses all three amplitudes. The translation $(0,a/2,a/2)$ reverses $s_y$ and $s_z$, and hence $Q_y$ and $Q_z$, while keeping $Q_x$. If one amplitude is zero, inversion followed by the translation that reverses the other two restores the crystal, which therefore has an inversion centre. If all three are nonzero, their product $Q_xQ_yQ_z$ changes sign under inversion, and no centring translation can repair that. The inversion centre is lost.

This is the case in which a search for inversion alone could mislead. Three nonzero amplitudes make a noncentrosymmetric crystal, yet the rotations still forbid a polar axis.

The rotations are also the whole of the symmetry that every choice of $\mathbf Q$ shares. Inversion and the translations generate all eight sign choices for the three amplitudes, and the cubic axes can be permuted in six ways. That makes 48 distinct actions. The cubic cell has 48 point operations times 4 centring translations, or 192 operations. Each action is therefore produced by $192/48=4$ operations. Those that do nothing to $\mathbf Q$ are the identity and the three rotations, apart from translations by whole cubic cells.

The loss of inversion does have a consequence. An imposed shear can polarize the crystal through

$$\Delta E=\lambda\,Q_xQ_yQ_z(\eta_{yz}P_x+\eta_{zx}P_y+\eta_{xy}P_z). \tag{7}$$

For the first term, the mirror $x\to-x$ reverses the product of amplitudes and $P_x$; the mirror $y\to-y$ reverses the product and $\eta_{yz}$. Both leave the term unchanged. This is piezoelectricity, and the shear must be supplied from outside.

## What each derivation assumes

The first derivation needs only the three rotations. It works at finite amplitude and does not require the energy to have a Taylor series. It would survive a perturbation that destroyed the mirrors and inversion but kept the rotations. It also controls the relaxed ions and, with an open gap, the electronic polarization.

The second needs the mirrors of the cubic parent and an expansion about it. Its conclusion covers each term of that expansion, but says nothing by itself about an energy that the expansion fails to represent. In return it sorts couplings quickly, including those with added variables. The two are related, since two perpendicular mirrors multiply to a twofold rotation, but they ask different questions: which operations preserve a distorted crystal, and which monomials the undistorted crystal permits.

Neither argument guarantees zero polarization once another variable breaks the rotations. A surviving inversion centre can still do so, as when $A$, introduced next, is present but $Q_x=0$.

## The missing amplitude, and spontaneous polarization

Consider an antipolar displacement of the oxygens,

$$u_y=A\,s_x. \tag{8}$$

Under $C_{2z}$ the vector component and $s_x$ both reverse, so $A$ survives. Under $C_{2x}$ only the vector component reverses, so $A\to-A$. Of the three rotations only $C_{2z}$ remains, and it permits $P_z$.

Let $p$ be a uniform shift of all oxygens along $+z$ relative to hafnium. Per HfO$_2$ unit, the leading terms are

$$E=\tfrac12K_pp^2+\tfrac12K_AA^2+gQ_xAp. \tag{9}$$

The coupling passes the mirrors: $x\to-x$ and $y\to-y$ each reverse $Q_x$ and $A$, while $z\to-z$ reverses $Q_x$ and $p$. If $A$ is held, setting $\partial E/\partial p=0$ gives

$$p=-\frac{gQ_xA}{K_p}. \tag{10}$$

Reversing either $Q_x$ or $A$ reverses the polarization.

If $A$ is free, $p=A=0$ is always a stationary point of (9), as the theorem demands. Its stability depends on

$$\begin{pmatrix}K_p&gQ_x\\gQ_x&K_A\end{pmatrix}.$$

With positive $K_p$ and $K_A$, one eigenvalue becomes negative when $K_pK_A-g^2Q_x^2<0$, that is, when

$$|Q_x|>\frac{\sqrt{K_pK_A}}{|g|}. \tag{11}$$

Then $p$ and $A$ can grow together. The states $(p,A)$ and $(-p,-A)$ have equal energy, since $C_{2x}$ exchanges them. The amplitude $Q_x$ makes polarization possible without selecting its sign. A calculation started from the symmetric structure can stay on the unstable stationary point, so its zero polarization does not establish stability. A small symmetry-breaking displacement, or the full stiffness matrix, is needed for that.

## A rigid-ion example

The example uses $a=5.10$ Å, charges $+2.4e$ on Hf and $-1.2e$ on O, full electrostatics, and an exponential Hf–O repulsion of range 0.30 Å. The repulsion strength is set by zero pressure in the cubic state. The cell is held fixed in each run. Complete numerical output follows the text.

With $(Q_x,Q_y,Q_z)=(0.08,0.06,0.04)$ Å held, all other ionic coordinates were relaxed from a small random displacement that broke the rotations. The largest polarization component came back as $1.3\times10^{-10}$ µC/cm², which is numerical zero. The lowest stiffness of the free coordinates was 2.03 eV/Å$^2$, so this state is a minimum with respect to those coordinates in the fixed cell. It is not a minimum if the three amplitudes are released: this simple model pulls them back toward zero, and so lacks the tetragonal instability of real hafnia. The relaxation did produce $B_x=0.001658$ Å. Dividing by $Q_yQ_z=0.0024$ Å$^2$ gives 0.691 Å$^{-1}$; the two cyclic ratios are 0.694 and 0.696 Å$^{-1}$, as expected from the coupling $B_xQ_yQ_z$ at small amplitude.

Now hold $A=0.05$ Å as well. The calculated coefficients are $g=-28.8$ eV/Å$^3$ and $K_p=6.81$ eV/Å$^2$. Equation (10) gives

$$p=\frac{28.8\times0.08\times0.05}{6.81}\ \text{Å}=0.0169\ \text{Å}.$$

Four units share the volume $a^3$, and the negative oxygens move along $+z$. Using $e/a^2=61.6$ µC/cm²,

$$P_z=-\frac{4\times2.4\times0.0169}{5.10}\times61.6=-1.96\ \text{µC/cm}^2.$$

Full relaxation gives $-1.92$ µC/cm², about 2% smaller in magnitude than this leading-order estimate. Reversing $A$ gives $+1.92$ µC/cm².

With $Q_y=Q_z=0$, the force on $p$ before relaxation is 0.116 eV/Å (restoring $Q_y$ and $Q_z$ raises it by about 1.4%). Divided by the charge $2.4e$, it equals the force of a field of 0.0484 V/Å, or 4.84 MV/cm. That is about the size of a rough breakdown field, 5 MV/cm. The comparison measures the strength of the internal coupling; it does not predict breakdown.

For the joint instability, $K_A=5.18$ eV/Å$^2$ and (11) gives

$$|Q_x|=\frac{\sqrt{6.81\times5.18}}{28.8}\ \text{Å}=0.206\ \text{Å}.$$

A scan with $Q_y=Q_z=0$, recomputing the two-by-two matrix at each $Q_x$, first finds a negative eigenvalue at 0.34 Å on a grid of 0.01 Å. At 0.20 Å the lowest eigenvalue is still 1.62 eV/Å$^2$. The higher powers of $Q_x$ omitted from (9) therefore delay the instability substantially in this model. This threshold describes the two-by-two block only. At 0.34 Å the full stiffness matrix already has a negative eigenvalue in a mode outside that block, and if the cell edges are relaxed such a mode becomes unstable near 0.3 Å, before the block does.

## Reading the numbers beside a real capacitor

The lattice edge is in the usual range for fluorite-like hafnia. The held amplitudes are small beside the few tenths of an ångström typical of the tetragonal distortion, and the 1.9 µC/cm² is well below the roughly 10 to 30 µC/cm² of good ferroelectric films. The example therefore demonstrates the symmetry and the coupling, not the performance of a device. Its rigid ions omit electronic polarization. Replacing the Hf charge by a rough Born charge of $5e$, with displacements unchanged, scales the result to $-1.92\times5/2.4=-4.0$ µC/cm². The accompanying change in stiffness is not included.

Real films can also break the assumption of no imposed shear, depending on their orientation and substrate. With the original three amplitudes and a tensor shear $\eta_{yz}=0.005$, the model gives $P_x=-0.021$ µC/cm², about 1% of the magnitude found with $A$. That smallness belongs to these small amplitudes: the effect grows at least as fast as their product, and doubling all three gives $-0.23$ µC/cm². Reversing $Q_x$ reverses it, and setting $Q_z=0$ removes it to numerical accuracy, as (7) requires. Strain gradients, defects and electrodes can break the rotations too; their effect is not sized here.

Temperature leaves the mean at zero while the symmetric state is stable, but $\mathbf P$ fluctuates. For volume $V$ under short circuit, the harmonic free energy is $VP_z^2/(2\varepsilon_0\chi)$ in SI units. Equipartition sets its mean to $k_BT/2$, so

$$P_{\rm rms}=\sqrt{\varepsilon_0\chi k_BT/V}.$$

The model's ionic susceptibility $\chi=5.55$ gives 0.045 µC/cm² for a uniform fluctuation of a 10 nm cube at 300 K. Equipartition treats the ions classically; their quantum motion raises this value by about 5%. The model's $\chi$ is well below the permittivity of real hafnia, roughly 20 to 30, which would about double the figure to 0.09–0.10 µC/cm². In every case it is a spread about zero, not an induced polarization.

For an energy map meant to include switching, the three $X_2^-$ amplitudes must therefore be joined by at least one coordinate that breaks the rotations: an antipolar one such as $A$, the polar displacement itself, or both. If $A$ is left free, the stiffness matrix of all free coordinates, not just the two-by-two block, decides whether the symmetric state is locally stable; a separate polar minimum beyond a barrier must be sought at finite displacements. If $A$ is held, its sign and that of $Q_x$ decide the sign of the forced component $P_z$; at large amplitudes other components can still appear by a spontaneous instability.

## Computed results

```
cubic edge a = 5.10 angstrom
ionic charges Hf, O = 2.4, -1.2 e
repulsion range = 0.30 angstrom
repulsion strength = 1255.6 eV
held Q_x, Q_y, Q_z = [0.08 0.06 0.04] angstrom
operations in cubic cell = 192
distinct actions on the three Q = 48
one Q: order 32, inversion True, polar directions 0
two unequal Q: order 8, inversion True, polar directions 0
three equal Q: order 24, inversion False, polar directions 0
three unequal Q: order 4, inversion False, polar directions 0
three Q and A: order 2, polar directions 1 (z)
invariant displacement dimension = 6
largest |P| component, three Q only = 1.3e-10 uC/cm2
lowest free stiffness, three Q = 2.033 eV/angstrom^2
secondary B_x, B_y, B_z = [0.001658 0.002221 0.003341] angstrom
B_x/(Q_y Q_z) and cyclic = [0.691 0.694 0.696] 1/angstrom
added antipolar A = 0.050 angstrom
P_z with +A = -1.9222 uC/cm2
P_z with -A = 1.9222 uC/cm2
lowest free stiffness with A held = 1.532 eV/angstrom^2
trilinear g per HfO2 = -28.808 eV/angstrom^3
polar stiffness K_p per HfO2 = 6.814 eV/angstrom^2
antipolar stiffness K_A per HfO2 = 5.176 eV/angstrom^2
leading-order critical Q_x = 0.206 angstrom
lowest p-A stiffness at Q_x 0.0 angstrom = 5.176 eV/angstrom^2
lowest p-A stiffness at Q_x 0.1 angstrom = 3.395 eV/angstrom^2
lowest p-A stiffness at Q_x 0.2 angstrom = 1.621 eV/angstrom^2
lowest p-A stiffness at Q_x 0.3 angstrom = 0.323 eV/angstrom^2
first unstable Q_x on 0.01 grid = 0.34 angstrom
polar force from Q_x and A per HfO2 = 0.1161 eV/angstrom
equivalent field = 4.84 MV/cm
rough breakdown field, input = 5.0 MV/cm
equivalent/breakdown field = 0.97
imposed tensor shear eta_yz = 0.0050
P_x with shear, three Q = -0.02098 uC/cm2
P_x with shear, Q_x reversed = 0.02098 uC/cm2
largest |P| with shear, Q_z=0 = 2.9e-10 uC/cm2
rough Hf Born charge, input = 5.0 e
P_z with +A, Born-charge scale = -4.0046 uC/cm2
ionic susceptibility zz = 5.55
P_z from 1 MV/cm, three Q = 0.4918 uC/cm2
thermal rms P_z, 10 nm cube, 300 K = 0.0451 uC/cm2
polarization quantum e/a^2 = 61.60 uC/cm2
```
